# Strained-layer peak separation, lattice mismatch and composition for cubic (001) films, part 2

The task is to find the composition \(x\) of a thin cubic (001) film on a thick substrate from their X-ray Bragg angles \(\theta_f,\theta_s\), with \(\Delta\theta=\theta_f-\theta_s\). Lattice constants are \(a_s\) (unstrained substrate), \(a_f\) (free film), \(a_\parallel\) and \(a_\perp\) (strained film, in plane and along the normal). Strains are referred to \(a_f\), extension positive. The film stiffnesses are \(C_{11},C_{12},C_{44}\); \(k=2C_{12}/C_{11}\), \(K=C_{11}+2C_{12}\), \(\nu=C_{12}/(C_{11}+C_{12})\). The mismatches are

\[
f=\frac{a_f-a_s}{a_s},\quad m=\frac{a_\perp-a_s}{a_s},\quad p=\frac{a_\parallel-a_s}{a_s}.
\]

A coherent film (\(a_\parallel=a_s\)) has \(m=(1+k)f\); for (111), \(\left(\frac mf\right)_{111}=\frac{3K}{K+4C_{44}}\). Relaxation \(R\) is defined by \(a_\parallel=a_s+R(a_f-a_s)\).

For \((00l)\) at wavelength \(\lambda\), with \(t=\tan\theta_s\) and \(\Delta\theta\) in radians,

\[
\sin\theta_s=\frac{l\lambda}{2a_s},\quad
m=\frac{\sin\theta_s}{\sin\theta_f}-1,
\]
\[
\Delta\theta=-mt+m^2\left(t+\tfrac12t^3\right)+\cdots.
\]

The linear formula keeps only \(-mt\). With (224), of plane spacing \(d\),

\[
\frac1{d^2}=\frac{8}{a_\parallel^2}+\frac{16}{a_\perp^2},\quad
a_f=\frac{a_\perp+k a_\parallel}{1+k}.
\]

Let \(a_f\) and the stiffnesses be linear in \(x\), with \(f=\delta x\). Subscript 0 marks values at \(x=0\), \(\Delta\) the change to \(x=1\). For a coherent film \(Ax^2+Bx-C=0\), where

\[
A=\delta\,\Delta K,\quad
B=\delta K_0-m\,\Delta C_{11},\quad
C=m\,C_{11,0},
\]
\[
x=\frac{2C}{B+\sqrt{B^2+4AC}}.
\]

For measured \(p\), \(B\to B-2p\,\Delta C_{12}\) and \(C\to C+2p\,C_{12,0}\).

Interference with the substrate shifts the peak of \(N\) film planes by

\[
\varphi=\frac{3b_s}{\pi m\,b_fN^2},\quad
\delta\theta_f=\frac{\varphi}{2\pi}\tan\theta_f,
\]

where \(b_s,b_f\) are plane amplitudes and \(\varphi\) is the phase advance per film plane minus \(2\pi\).

Refractive index \(1-\eta\) raises a peak at \(\theta_B\) by about \(2\eta/\sin2\theta_B\). For free electrons of density \(n_e\), in Gaussian units, \(\eta=\frac{n_e\lambda^2}{2\pi}\frac{e^2}{m_ec^2}\).

A bond model of a diamond lattice, with \(k=0.7368\), gives the finite-strain result \(m=(1+k)f\left(1-\tfrac12kf+\cdots\right)\).

### Worked example: a GeSn film on Ge

Consider a 60 nm film of Ge\(_{1-x}\)Sn\(_x\) with \(x=0.08\) on Ge(001), in the (004) reflection at \(\lambda=0.15406\) nm. The material inputs are rough typical values:

- lattice constants: 0.566 nm for Ge and 0.649 nm for diamond-structure tin;
- \((C_{11},C_{12},C_{44})\): (129, 48, 67) GPa for Ge and (69, 29, 36) GPa for that form of tin.

Extra digits below serve to follow the arithmetic; they are not material accuracy.

Interpolation gives \(C_{11}=124.20\) GPa and \(C_{12}=46.48\) GPa, so

\[
k=\frac{2(46.48)}{124.20}=0.7485 .
\]

The elastic factor is 1.7485. The same material with a (111) surface would have the factor 1.3708.

The free film has \(a_f=0.566+0.08(0.083)=0.57264\) nm, hence \(f=1.1731\%\). Its in-plane strain is \(-1.1595\%\), and its normal strain is \(0.7485\times1.1595\%=0.8679\%\). The normal constant is

\[
a_\perp=0.57264(1+0.008679)=0.57761\ \text{nm}.
\]

Thus \(m=1.7485\times1.1731\%=2.0512\%\). For \(l=4\), the angles are

\[
\theta_s=\arcsin\frac{2(0.15406)}{0.566}=32.9824^\circ,
\]

\[
\theta_f=\arcsin\frac{2(0.15406)}{0.57761}=32.2382^\circ .
\]

The separation is \(\Delta\theta=-0.744^\circ\), or \(-2679\) arcsec; on a \(2\theta\) scale it is \(-1.489^\circ\). The linear formula gives \(-0.7627^\circ\), and the quadratic term brings this to \(-0.7438^\circ\).

For the inverse calculation, \(\delta=0.083/0.566=0.14664\), \(K_0=225\) GPa and \(\Delta K=127-225=-98\) GPa. The coefficients are

\[
A=-14.3710,\quad B=34.2254,\quad C=2.6461\ \text{GPa},
\]

\[
x=\frac{2(2.6461)}
{34.2254+\sqrt{34.2254^2-4(14.3710)(2.6461)}}
=0.0800 .
\]

Using the stiffness of Ge for the film gives 0.0802. Using the linear angle formula gives 0.0781. Omitting the elastic factor altogether gives 0.140, which is 75% above the input. The further output is printed below.

### Tests by independent calculations

The traction-free condition was solved with the full stiffness tensor at \(x=0.01\), 0.08, 0.2 and 0.5. The resulting \(m\) agreed with \((1+k)f\) within \(10^{-12}\), and the quadratic returned each \(x\) within \(10^{-10}\). This tests the algebra, while linear elasticity and the composition laws remain assumptions.

A sum of scattered waves tests the use of peak positions. It contained 416 film planes and 20,000 substrate planes. The substrate amplitude fell by a factor \(e^{-0.0005}\) per plane, and the plane amplitudes were proportional to the mean electron number, 32 for Ge and \(32+18x\) for the film. The maxima lay at \(32.9824^\circ\) and \(32.2397^\circ\). Their separation gives \(x=0.07983\), slightly below the input.

The interference formula explains the shift:

\[
\varphi=\frac{3}{\pi(0.020512)}\,
\frac{32}{33.44}\,\frac1{416^2}=2.6\times10^{-4}.
\]

It moves the film peak up by \((\varphi/2\pi)\tan\theta_f=2.6\times10^{-5}\) rad, or \(0.0015^\circ\), in agreement with the sum. Doubling the number of film planes, with the other inputs fixed, gives \(x=0.07996\). The error falls to about one quarter, as \(1/N^2\) predicts. Multiple scattering is absent from this calculation. It matters mainly for the substrate peak, which for Ge(004) becomes an asymmetric curve about \(0.002^\circ\) wide. Its midpoint at half height is the suitable reference; its maximum lies about \(0.001^\circ\) lower, and using it lowers \(x\) by a further 0.0001.

For partial relaxation, (004) and (224) angles were generated from reciprocal lattices at \(R=0\), 0.3 and 1. With the film's \(k\) given, the two-reflection formula recovered \(a_f\) within \(10^{-10}\) nm in each case.

### Size of the neglected effects

Each change below is applied separately to the film with \(x=0.08\). The apparent composition is the one inferred by the coherent, linear formulas.

**Relaxation.** At \(R=0.1\) the apparent composition is 0.0766, which is 4.3% low. At \(R=1\) the factor is lost entirely, and the apparent value would be near \(0.08/1.75=0.046\).

The (224) angle by itself is a poor indicator of small relaxation. Between \(R=0\) and \(R=0.1\) it changes from \(41.1342^\circ\) to \(41.1425^\circ\), a rise of only \(0.008^\circ\). The in-plane constant grows by \(0.1(0.00664)=0.00066\) nm, while the normal constant shrinks by \(k\) times this, or 0.00050 nm. The resulting changes in \(1/d^2\) are

\[
-\frac{16(0.00066)}{0.566^3}\approx-0.06,\qquad
+\frac{32(0.00050)}{0.57761^3}\approx+0.08\ \text{nm}^{-2}.
\]

They partly cancel, leaving about \(+0.02\) nm\(^{-2}\). The (004) angle is therefore needed together with (224); alternatively, a reciprocal-space map separates the two components of the scattering vector.

**Lattice-constant law.** A bowing term \(0.004\,x(1-x)\) nm, of rough realistic size, adds about 0.0003 nm to \(a_f\). The apparent composition becomes 0.0835, or 4.4% high. A term of the opposite sign would act in the opposite direction.

**Elastic constants.** If the true \(k\) is 5% larger than assumed, the apparent composition is 0.0817. The relative error is approximately \(0.05k/(1+k)=2.1\%\); the term 1 in the elastic factor dilutes the uncertainty of \(k\).

**Finite strain.** At this mismatch the bond model gives 0.9958 times its linear value of \(m\), close to \(1-kf/2\). Applying this ratio to the film gives 0.0797. This is the scale of the effect, since the model's anharmonicity is not that of GeSn.

**Refraction.** Counting all electrons as free gives \(\eta=1.50\times10^{-5}\) for Ge and \(1.54\times10^{-5}\) for the film. The peaks rise by \(0.0019^\circ\) and \(0.0020^\circ\). The near-equality of the shifts leaves the composition from the symmetric reflection at 0.0800. The free-electron count is itself approximate: at this wavelength the photon energy lies below the K edge of Ge, so its 1s electrons do not respond as free, which changes \(\eta\) by a few per cent.

The (224) reflection is more sensitive, because one of its beams makes only about 5° with the surface. If \(a_\parallel\) is computed from uncorrected (004) and (224) angles, it comes out low by about \(2\times10^{-4}\) of its value, and using it in the quadratic lowers \(x\) by about 0.0007.

**Temperature.** The film remains attached to the substrate, but its free mismatch changes by the difference of the thermal expansions. An assumed difference of \(10^{-6}\) K\(^{-1}\) over 10 K changes \(f\) by \(10^{-5}\), and gives an apparent composition of 0.0801.

**Angular reading.** An error of \(0.001^\circ\) in the separation changes \(x\) by 0.0001. The film peak itself is much wider. Its intensity is proportional to \([\sin(N\varphi/2)/(N\varphi/2)]^2\), which is one half at \(N\varphi/2=\pm1.392\). The full width in \(\varphi\) is therefore \(5.57/N\), and in angle

\[
\frac{5.57}{2\pi N}\tan\theta_f
=\frac{0.886\times0.631}{416}
=1.34\times10^{-3}\ \text{rad}=0.077^\circ .
\]

A reading error of \(0.001^\circ\) thus requires locating the centre to about one seventy-fifth of the width.

### Is full strain stable at this thickness?

A misfit dislocation lowers the film's strain energy but costs energy per unit length. Their balance gives an estimate of the equilibrium critical thickness. Take an isotropic film with shear modulus \(G\). The biaxial stress is

\[
\sigma=2G\,\frac{1+\nu}{1-\nu}\,|f|.
\]

For a 60° dislocation with Burgers length \(b=a_f/\sqrt2\), the in-plane component normal to the line is \(b/2\). The stress in a film of thickness \(h\) then does work \(\sigma hb/2\) per unit length.

Around a screw dislocation the shear strain is \(b/(2\pi r)\). Its elastic energy per length is

\[
\int_b^h\frac G2\left(\frac{b}{2\pi r}\right)^2 2\pi r\,dr
=\frac{Gb^2}{4\pi}\ln\frac hb .
\]

The standard isotropic result for an edge component, quoted here without derivation, has a further factor \(1/(1-\nu)\). The 60° line has squared screw and edge components \(b^2/4\) and \(3b^2/4\), which combine to \(b^2(1-\nu/4)/(1-\nu)\). The core energy is represented by adding 1 to the logarithm, also an estimate. Equating work and cost,

\[
h_c=\frac{b(1-\nu/4)}{4\pi(1+\nu)|f|}
\left(\ln\frac{h_c}{b}+1\right).
\]

For \(b=0.405\) nm, \(\nu=0.272\) and \(f=0.0117\), the prefactor is 2.0 nm and the solution is \(h_c\approx8\) nm. The 60 nm film is more than seven times thicker than this isotropic value. The cancellation of \(G\) is an approximation for this material, whose \(C_{44}\) exceeds \((C_{11}-C_{12})/2\). With the cubic stiffnesses the line energy is about 25% higher and \(h_c\approx11\) nm, still about five times below the film thickness. In this estimate its full strain is metastable: it can persist if dislocations form or move slowly, and it may relax on heating. Coherence at this thickness should be measured, not assumed.

### Metastable films and strained buffers

Low growth temperatures can keep GeSn films strained beyond their equilibrium thickness. A film above that thickness may also be partly relaxed, and the coherent formula then fails: in the example, 10% relaxation lowers the inferred tin fraction from 0.080 to 0.077.

A film can also be grown on a Ge buffer on silicon instead of bulk Ge. Suppose that the buffer has a small in-plane tensile strain \(\varepsilon_b\), here assumed to be 0.2%. A coherent film shares its in-plane constant. If \(k_s=0.744\) is the value for Ge, the normal constants of buffer and film change by about \(-k_s\varepsilon_ba_s\) and \(-k\varepsilon_ba_s\). To leading order the separation measured from the buffer peak gives

\[
m'\approx m+(k_s-k)\varepsilon_b+k_sm\varepsilon_b .
\]

The change is about \(2\times10^{-5}\), or \(10^{-4}\) in \(x\). If the film angle is instead compared with the angle of unstrained Ge, \(m\) is low by \(k\varepsilon_b\approx0.0015\), and \(x\) is low by about 0.006. The reference peak and its state of strain must therefore be recorded.

### Procedure for implementation

1. Determine the substrate and film Bragg angles from the scattering angles. If peak positions are read from sample rotation, average the separations at two azimuths 180° apart; a small tilt between the lattices enters them with opposite signs and cancels.
2. Compute \(m=\sin\theta_s/\sin\theta_f-1\), using angles and not the linear separation formula.
3. Measure an asymmetric reflection such as (224), correct the angles for refraction, and obtain \(a_\parallel\). For a coherent film set \(p=0\); otherwise use the measured \(p\).
4. Solve the quadratic for \(x\) with the film's stiffnesses. If the lattice constant has bowing, solve \(C_{11}(x)m+2C_{12}(x)p=K(x)f(x)\) numerically.
5. Report the lattice-constant law and elastic constants with the result. In this example their uncertainties exceed the effect of a \(0.001^\circ\) reading error.

For a thin or compositionally graded film, a single peak angle may not represent a single lattice constant. The whole diffraction profile should then be fitted with a layer model.

## Computed values

```
Input Ge lattice constant (rough): 0.566 nm
Input alpha-Sn lattice constant (rough): 0.649 nm
Input Ge C11, C12, C44 (rough): 129.0 48.0 67.0 GPa
Input Sn C11, C12, C44 (rough): 69.0 29.0 36.0 GPa
Input wavelength: 0.15406 nm
Input Sn fraction x: 0.080
Input film thickness: 60 nm
End-member mismatch delta: 0.14664
Film C11: 124.20 GPa
Film C12: 46.48 GPa
k = 2 C12/C11: 0.7485
Poisson ratio nu: 0.2723
Elastic factor 1+k, (001): 1.7485
Same factor for a (111) film: 1.3708
Free film lattice constant a_f: 0.57264 nm
Relaxed mismatch f: 1.1731 %
In-plane strain: -1.1595 %
Normal strain: 0.8679 %
Strained a_perp: 0.57761 nm
Normal mismatch m: 2.0512 %
Substrate 004 Bragg angle: 32.9824 deg
Film 004 Bragg angle: 32.2382 deg
Separation theta_f-theta_s: -0.7443 deg
Separation in arcsec: -2679 arcsec
Separation on 2theta scale: -1.4885 deg
Separation, first order: -0.7627 deg
Separation, second order: -0.7438 deg
Quadratic A, B, C: -14.3710, 34.2254, 2.6461 GPa
x from quadratic: 0.08000
x with Ge stiffness only: 0.08020
x if elastic factor is omitted: 0.13988
x if first-order angle law is used: 0.07807
Wave sum: film planes: 416
Wave sum: substrate peak: 32.9824 deg
Wave sum: film peak: 32.2397 deg
Wave sum: x, 60 nm film: 0.07983
Wave sum: x, doubled thickness: 0.07996
Film 224 Bragg angle, R=0: 41.1342 deg
Film 224 Bragg angle, R=0.1: 41.1425 deg
Apparent x if R=0.1 is taken as 0: 0.07658
Bowing parameter (rough size): 0.004 nm
Apparent x with this bowing: 0.08354
Apparent x if true k is 5% larger: 0.08171
Bond model k: 0.7368
Bond model m / linear m at this f: 0.99576
Apparent x with finite strain: 0.07966
Refraction decrements Ge, film: 1.503e-05, 1.539e-05
Substrate peak rise by refraction: 0.00189 deg
Film peak rise by refraction: 0.00195 deg
Apparent x with refraction: 0.07999
Thermal bound: 1e-06 per K over 10 K
Apparent x with thermal bound: 0.08007
Change of x per 0.001 deg reading error: 0.00011
Dislocation Burgers length: 0.4049 nm
Equilibrium critical thickness (estimate): 8.0 nm
```
